# Why a hole-rich surface suppresses dark current in pinned photodiodes: a numerical check

```python
# Result under test: surface Shockley-Read-Hall generation is large at a depleted
# interface and falls roughly as n_i/p_s at a hole-rich one:
#   G = sqrt(cn*cp)*D*kT*n_i*(1 - n*p/n_i^2)*a/sinh(a),
#   cosh(a) = (cn*n + cp*p)/(2*n_i*sqrt(cn*cp)).
# n, p: surface electron and hole densities (cm^-3); cn, cp: capture coefficients
# (cm^3/s); D: trap density (cm^-2 eV^-1); n_i: intrinsic density; kT in eV.
# G > 0 means net generation (cm^-2 s^-1). Lengths are in cm.
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.linalg import solve_banded
from scipy.optimize import brentq

q = const.e
temperature = 300.0
kT = const.k * temperature / q            # eV, also thermal voltage in V
eps = 11.7 * const.epsilon_0 / 100.0      # F/cm
gap = 1.12                                # eV
ni0 = 1.0e10
capture = 1.0e-8
trap_density = 1.0e10
lifetime = 1.0e-3                         # s, bulk, midgap level
diffusivity = 5.0                         # cm^2/s, electrons in the p+ layer
layer, well, depth = 1.0e-5, 4.0e-5, 2.0e-4
donors, substrate = 2.0e16, 1.0e16
oxide_charge = 2.0e11                     # positive elementary charges per cm^2

levels = np.linspace(-gap / (2 * kT), gap / (2 * kT), 8001)


def generation_from_processes(n, p, cn=capture, cp=capture, ni=ni0):
    """Balance the four trap processes, then integrate over the finite gap."""
    emit_n = cn * ni * np.exp(levels)
    emit_p = cp * ni * np.exp(-levels)
    filling = cn * n + emit_p
    emptying = emit_n + cp * p
    filled = filling / (filling + emptying)
    empty = emptying / (filling + emptying)
    net = emit_n * filled - cn * n * empty
    return trap_density * kT * simpson(net, x=levels)


def generation_closed(n, p, cn=capture, cp=capture, ni=ni0):
    c = np.sqrt(cn * cp)
    z = (cn * n + cp * p) / (2 * ni * c)
    if abs(z - 1) < 1e-10:
        shape = 1.0
    elif z < 1:
        shape = np.arccos(z) / np.sqrt(1 - z * z)
    else:
        shape = np.arccosh(z) / np.sqrt(z * z - 1)
    return c * trap_density * kT * ni * (1 - n * p / ni**2) * shape


# Closed energy integral against the process balance, including unequal capture
cases = [(0, 0), (0, 1e10), (0, 1e13), (0, 1e18), (30.0, 1e18),
         (1e13, 0), (3e9, 5e9), (1e12, 1e12)]
worst = 0.0
for n, p in cases:
    for cn, cp in [(1e-8, 1e-8), (3e-8, 1e-8), (1e-8, 4e-8)]:
        direct = generation_from_processes(n, p, cn, cp)
        closed = generation_closed(n, p, cn, cp)
        worst = max(worst, abs(direct / closed - 1))
# finite gap cuts the tails that the closed form keeps: below one percent
assert worst < 0.01

# Random history of one trap with no free electrons: does hole capture starve emission?
rng = np.random.default_rng(7)
emit_n, emit_p = 1.5, 0.7
simulated = []
for hole_capture in (0.0, 20.0):
    cycles = 600000
    time = rng.exponential(1 / emit_p, cycles).sum()
    upward_wait = rng.exponential(1 / emit_n, cycles)
    if hole_capture > 0:
        hole_wait = rng.exponential(1 / hole_capture, cycles)
    else:
        hole_wait = np.full(cycles, np.inf)
    time += np.minimum(upward_wait, hole_wait).sum()
    rate = np.count_nonzero(upward_wait < hole_wait) / time
    expected = emit_n * emit_p / (emit_n + emit_p + hole_capture)
    assert abs(rate / expected - 1) < 0.03   # several counting errors wide
    simulated.append((rate, expected))


def solve_poisson(acceptors):
    """Emptied well: holes in equilibrium with the grounded p regions, no electrons."""
    h = 0.5e-7
    x = np.arange(int(round(depth / h)) + 1) * h
    doping = np.where(x < layer, -acceptors,
                      np.where(x < layer + well, donors, -substrate))
    psi = np.full(x.size, -kT * np.log(max(acceptors, substrate) / ni0))
    psi[-1] = -kT * np.log(substrate / ni0)
    for _ in range(300):
        p = ni0 * np.exp(-psi / kT)
        residual = q / eps * (p + doping)
        residual[1:-1] += (psi[:-2] - 2 * psi[1:-1] + psi[2:]) / h**2
        residual[0] += 2 * (psi[1] - psi[0]) / h**2
        residual[0] += 2 * q * oxide_charge / (eps * h)
        residual[-1] = 0.0
        bands = np.zeros((3, x.size))
        bands[0, 1:] = 1 / h**2
        bands[0, 1] = 2 / h**2
        bands[1] = -2 / h**2 - q / eps * p / kT
        bands[2, :-1] = 1 / h**2
        bands[1, -1], bands[2, -2] = 1.0, 0.0
        step = solve_banded((1, 1), bands, -residual)
        psi = psi + step
        if np.max(np.abs(step)) < 1e-7:
            break
    else:
        raise AssertionError("Poisson iteration did not converge")
    return x, psi, ni0 * np.exp(-psi / kT)


implants = {"strong": 1.0e18, "moderate": 1.0e17, "weak": 5.0e16}
solved = {name: solve_poisson(value) for name, value in implants.items()}
x, psi, holes = solved["strong"]
ps = holes[0]
ps_weak = solved["weak"][2][0]
ps_moderate = solved["moderate"][2][0]

# Surface potential against the first integral of Poisson's equation
u = (psi[0] + kT * np.log(implants["strong"] / ni0)) / kT
field_integral = np.sqrt(2 * q * implants["strong"] * kT / eps
                         * (np.exp(-u) + u - 1))
field_gauss = q * oxide_charge / eps
assert abs(field_integral / field_gauss - 1) < 0.01

# At this oxide charge the weak dose falls short of the strong implant's charge balance
# and the surface loses its holes; the moderate dose exceeds it and the surface keeps them
peak = x[np.argmax(psi)]
dose_needed = donors * (peak - layer) + oxide_charge
assert implants["weak"] * layer < dose_needed < implants["moderate"] * layer
assert ps_weak < 1e-3 * ni0 and ps_moderate > 1e4 * ni0

# Limits of the surface rate
g_dep = generation_from_processes(0.0, ps_weak)
g_acc = generation_from_processes(0.0, ps)
g_dep_formula = np.pi / 2 * capture * trap_density * kT * ni0
log_ratio = np.log(ps / ni0)
ratio_formula = 4 / np.pi * ni0 / ps * log_ratio
assert abs(g_dep / g_dep_formula - 1) < 1e-4
assert abs(g_acc / g_dep / ratio_formula - 1) < 0.01   # finite-gap tails


def intrinsic_slope(p):
    up = generation_from_processes(0.0, p, ni=ni0 * 1.01)
    down = generation_from_processes(0.0, p, ni=ni0 / 1.01)
    return np.log(up / down) / (2 * np.log(1.01))


slope_dep, slope_acc = intrinsic_slope(0.0), intrinsic_slope(ps)
assert abs(slope_dep - 1) < 1e-4
assert abs(slope_acc - (2 - 1 / log_ratio)) < 0.006    # finite-gap tails

# Electron density left at the surface by diffusion through the pinning layer
n_equilibrium = ni0**2 / ps
velocity = generation_closed(0.0, ps) / n_equilibrium
escape = diffusivity / layer
fraction = brentq(lambda r: generation_from_processes(r * n_equilibrium, ps)
                  - escape * r * n_equilibrium, 0.0, 1.0, xtol=1e-12)
assert abs(fraction / (velocity / (velocity + escape)) - 1) < 0.01

# Bulk generation in the same structures
bulk, width = {}, {}
for name in ("strong", "weak"):
    grid, _, p = solved[name]
    bulk[name] = simpson(ni0**2 / (lifetime * (p + 2 * ni0)), x=grid)
    width[name] = np.count_nonzero(p < ni0) * (grid[1] - grid[0])
    assert abs(bulk[name] / (ni0 * width[name] / (2 * lifetime)) - 1) < 0.03

sweep = [0.0, 1e10, 1e12, 1e14, 1e16, 1e18]
currents = [q * generation_from_processes(0.0, p) * 1e9 for p in sweep]
assert all(a > b for a, b in zip(currents, currents[1:]))

total_weak = g_dep + bulk["weak"]
total_strong = g_acc + bulk["strong"]
assert g_acc < bulk["strong"] < g_dep

nano = q * 1e9
print(f"temperature {temperature:.0f} K, kT {kT:.5f} eV, gap {gap:.2f} eV")
print(f"intrinsic density {ni0:.1e} cm^-3")
print(f"capture coefficients, both {capture:.1e} cm^3/s")
print(f"interface trap density {trap_density:.1e} cm^-2 eV^-1")
print(f"bulk lifetime {lifetime:.1e} s")
print(f"electron diffusivity in layer {diffusivity:.1f} cm^2/s")
print(f"relative permittivity {eps * 100 / const.epsilon_0:.1f}")
print(f"layer {layer * 1e7:.0f} nm, n-well {well * 1e7:.0f} nm")
print(f"donors {donors:.1e}, substrate acceptors {substrate:.1e} cm^-3")
print(f"positive oxide charge {oxide_charge:.1e} cm^-2")
print(f"worst closed-form deviation {worst * 100:.2f} percent")
print("single-trap simulation, emission rates 1.5 (n), 0.7 (p):")
for label, (rate, expected) in zip(("no holes", "hole capture 20"), simulated):
    print(f"  {label}: simulated {rate:.4f}, formula {expected:.4f}")
print(f"oxide charge plus depleted well donors, strong implant {dose_needed:.2e} cm^-2")
for name, value in implants.items():
    _, potential, p = solved[name]
    print(f"{name} implant: {value:.1e} cm^-3, dose {value * layer:.1e} cm^-2")
    print(f"  surface holes {p[0]:.2e} cm^-3")
    print(f"  well maximum above substrate {potential.max() - potential[-1]:.2f} V")
print(f"surface field {field_gauss:.3e} V/cm")
print(f"midgap electron emission rate {capture * ni0:.1f} 1/s")
print(f"hole capture rate, strong implant {capture * ps:.2e} 1/s")
print(f"midgap escape probability {ni0 / (ni0 + ps):.2e}")
print(f"midgap trap suppression factor {(ps + 2 * ni0) / (2 * ni0):.2e}")
print(f"ln(p_s/n_i), strong implant {log_ratio:.2f}")
print(f"surface generation depleted {g_dep:.3e} cm^-2 s^-1")
print(f"surface generation hole-rich {g_acc:.3e} cm^-2 s^-1")
print(f"surface suppression factor {g_dep / g_acc:.2e}")
print(f"same factor, limiting formula {1 / ratio_formula:.2e}")
print(f"slope in n_i: depleted {slope_dep:.3f}, hole-rich {slope_acc:.3f}")
print(f"equilibrium surface electrons {n_equilibrium:.1f} cm^-3")
print(f"surface velocity S {velocity:.1f} cm/s, D_n/t {escape:.1e} cm/s")
print(f"n_s/n_0 {fraction:.2e}")
print("surface current against surface hole density:")
for p, current in zip(sweep, currents):
    print(f"  p_s {p:.0e} cm^-3: {current:.3e} nA/cm^2")
for name, surface in (("weak", g_dep), ("strong", g_acc)):
    total = surface + bulk[name]
    print(f"{name}: depleted width {width[name] * 1e4:.3f} um")
    print(f"  surface {surface * nano:.3e}, bulk {bulk[name] * nano:.3e} nA/cm^2")
    print(f"  total {total * nano:.3e} nA/cm^2 = {total * 1e-8:.2f} e/s/um^2")
print(f"total dark current reduction factor, emptied well {total_weak / total_strong:.1f}")
print("every check passed")
```

Running it gives:

```
temperature 300 K, kT 0.02585 eV, gap 1.12 eV
intrinsic density 1.0e+10 cm^-3
capture coefficients, both 1.0e-08 cm^3/s
interface trap density 1.0e+10 cm^-2 eV^-1
bulk lifetime 1.0e-03 s
electron diffusivity in layer 5.0 cm^2/s
relative permittivity 11.7
layer 100 nm, n-well 400 nm
donors 2.0e+16, substrate acceptors 1.0e+16 cm^-3
positive oxide charge 2.0e+11 cm^-2
worst closed-form deviation 0.48 percent
single-trap simulation, emission rates 1.5 (n), 0.7 (p):
  no holes: simulated 0.4776, formula 0.4773
  hole capture 20: simulated 0.0476, formula 0.0473
oxide charge plus depleted well donors, strong implant 7.17e+11 cm^-2
strong implant: 1.0e+18 cm^-3, dose 1.0e+13 cm^-2
  surface holes 5.88e+17 cm^-3
  well maximum above substrate 0.96 V
moderate implant: 1.0e+17 cm^-3, dose 1.0e+12 cm^-2
  surface holes 1.15e+16 cm^-3
  well maximum above substrate 1.11 V
weak implant: 5.0e+16 cm^-3, dose 5.0e+11 cm^-2
  surface holes 2.03e-26 cm^-3
  well maximum above substrate 2.91 V
surface field 3.093e+04 V/cm
midgap electron emission rate 100.0 1/s
hole capture rate, strong implant 5.88e+09 1/s
midgap escape probability 1.70e-08
midgap trap suppression factor 2.94e+07
ln(p_s/n_i), strong implant 17.89
surface generation depleted 4.061e+10 cm^-2 s^-1
surface generation hole-rich 1.572e+04 cm^-2 s^-1
surface suppression factor 2.58e+06
same factor, limiting formula 2.58e+06
slope in n_i: depleted 1.000, hole-rich 1.945
equilibrium surface electrons 170.2 cm^-3
surface velocity S 92.5 cm/s, D_n/t 5.0e+05 cm/s
n_s/n_0 1.85e-04
surface current against surface hole density:
  p_s 0e+00 cm^-3: 6.506e+00 nA/cm^2
  p_s 1e+10 cm^-3: 5.008e+00 nA/cm^2
  p_s 1e+12 cm^-3: 3.816e-01 nA/cm^2
  p_s 1e+14 cm^-3: 7.630e-03 nA/cm^2
  p_s 1e+16 cm^-3: 1.144e-04 nA/cm^2
  p_s 1e+18 cm^-3: 1.523e-06 nA/cm^2
weak: depleted width 0.792 um
  surface 6.506e+00, bulk 6.395e-02 nA/cm^2
  total 6.570e+00 nA/cm^2 = 410.07 e/s/um^2
strong: depleted width 0.416 um
  surface 2.519e-06, bulk 3.407e-02 nA/cm^2
  total 3.407e-02 nA/cm^2 = 2.13 e/s/um^2
total dark current reduction factor, emptied well 192.8
every check passed
```
